# Scanning-gate microscopy of a tight-binding chain: order of the conductance change

**Question**

I want the simplest possible simulation of scanning-gate microscopy. The wire is an infinite one-dimensional tight-binding chain, and the tip raises the energy of one site by \(U\). Without the tip the chain transmits perfectly. The exercise asks me to show that the conductance change begins at second order in \(U\).

I am stuck on two points. First, I don't know how to treat an infinite chain on a computer without spurious reflections from its ends. Second, perturbation theory gives me a transmitted amplitude \(1-iU/v\), where \(v\) is set by the band velocity. That is a first-order change, so why is there no first-order change in conductance? If I square it I get \(1+U^2/v^2\), which is more than perfect transmission. What has gone wrong, and would the answer survive in a real wire?

**Answer**

Your amplitude is correct to first order, but its square is not correct to second order. The scattering problem can be solved in closed form, and the solution shows where the missing piece is.

**The chain and its conductance**

Let the sites be \(n\), with spacing \(a\), and let the Schrödinger equation be

\[
(2t_0+U_n)\psi_n-t_0(\psi_{n+1}+\psi_{n-1})=E\psi_n ,\qquad t_0>0 .
\]

Here \(U_n\) is the real energy shift of site \(n\). The constant \(2t_0\) puts the bottom of the clean band at zero energy. Inserting \(\psi_n=e^{iqn}\), with \(q=ka\) and all \(U_n=0\), gives

\[
E=2t_0(1-\cos q),\qquad v\equiv\frac{dE}{dq}=2t_0\sin q .
\]

With this definition \(v\) is an energy; the group velocity is \(va/\hbar\). I take \(0<q<\pi\), so that \(v>0\) and \(e^{iqn}\) moves to the right. Since \(2t_0\cos q=2t_0-E\),

\[
v^2=4t_0^2-(2t_0-E)^2=E(4t_0-E).
\]

I assume coherent, non-interacting electrons, one spin-degenerate mode, reflectionless contacts, zero temperature and a small bias. The Landauer formula then gives \(G=(2e^2/h)T\), where \(T\) is the transmission probability at the Fermi energy \(E\).

**Simulating an infinite chain**

You don't need to cut the chain. Beyond the region touched by the tip the solutions are known plane waves, so only that region has to be computed. Choose a purely outgoing wave \(\psi_n=e^{iqn}\) on the right and step to the left with the rearranged Schrödinger equation:

\[
\psi_{n-1}=\left(2+\frac{U_n-E}{t_0}\right)\psi_n-\psi_{n+1}.
\]

Let site 0 be the leftmost shifted site. To its left the wave has the form \(Ae^{iqn}+Be^{-iqn}\). The equation at site \(-1\), where there is no shift, extends this form to site 0, so

\[
\psi_0=A+B,\qquad \psi_{-1}=Ae^{-iq}+Be^{iq}.
\]

Subtracting \(e^{iq}\psi_0\) from \(\psi_{-1}\) removes \(B\):

\[
A=\frac{\psi_{-1}-e^{iq}\psi_0}{-2i\sin q},\qquad B=\psi_0-A .
\]

The solution has incoming amplitude \(A\) and outgoing amplitude 1. Dividing by \(A\) gives the transmitted amplitude \(\tau=1/A\) and the reflected amplitude \(r=B/A\). The velocities on the two sides are equal, so \(T=|\tau|^2\) and the reflection probability is \(R=|r|^2\).

**One shifted site**

For a single shift \(U\) at site 0, the recursion has one nontrivial step. Start from \(\psi_0=1\) and \(\psi_1=e^{iq}\), and use \(2-E/t_0=2\cos q\):

\[
\psi_{-1}=2\cos q+\frac{U}{t_0}-e^{iq}=e^{-iq}+\frac{U}{t_0}.
\]

The incoming amplitude is therefore

\[
A=\frac{e^{-iq}-e^{iq}+U/t_0}{-2i\sin q}
=1+\frac{iU}{2t_0\sin q}=1+iu,\qquad u\equiv\frac Uv ,
\]

and \(B=1-A=-iu\). Hence

\[
\tau=\frac{1}{1+iu},\qquad r=\frac{-iu}{1+iu},\qquad
T=\frac{1}{1+u^2},\qquad R=\frac{u^2}{1+u^2}.
\]

The probabilities add to one. The change in conductance is

\[
\Delta G=-\frac{2e^2}{h}\,\frac{u^2}{1+u^2}
=-\frac{2e^2}{h}\left(\frac{U^2}{v^2}-\frac{U^4}{v^4}+\cdots\right).
\]

There is no term linear in \(U\), and the quadratic coefficient is not zero. This is the required result. The series converges for \(|u|<1\); the closed form holds for any real \(U\) at an energy inside the band.

**What went wrong with the square**

Expand the amplitude one order further:

\[
\tau=1-iu-u^2+\cdots .
\]

The first-order term is at right angles to 1 in the complex plane. It rotates the amplitude and, to first order, leaves its length alone: the tip delays or advances the phase of the wave. At second order there are two contributions to \(|\tau|^2\). The square of \(-iu\) gives \(+u^2\), and the cross term between 1 and \(-u^2\) gives \(-2u^2\). Their sum is \(-u^2\). You kept the first contribution and dropped the second, which is why the transmission seemed to exceed one.

The reflected wave offers a shorter route. It is absent at \(U=0\), so its first-order amplitude \(-iu\) suffices to give \(R=u^2\) at second order. Conservation of probability then gives \(T=1-u^2\).

**Why a more complicated tip changes nothing here**

The absence of a linear term doesn't depend on having only one shifted site. Multiply the Schrödinger equation by \(\psi_n^*\) and take the imaginary part. The terms containing \(|\psi_n|^2\) are real and drop out, leaving

\[
\operatorname{Im}(\psi_n^*\psi_{n+1})=\operatorname{Im}(\psi_{n-1}^*\psi_n).
\]

This quantity, proportional to the current, is the same on every bond. It equals \(\sin q\) on the right and \((|A|^2-|B|^2)\sin q\) on the left. Thus \(|A|^2=1+|B|^2\ge1\), and \(T=1/|A|^2\le1\).

Now scale a tip profile of finite extent by a strength \(\lambda\). The recursion makes \(A\) a polynomial in \(\lambda\), and \(A\) never vanishes, so \(T(\lambda)\) is smooth. It equals its upper bound at \(\lambda=0\), where \(\lambda\) may have either sign. A nonzero slope would push \(T\) above one on one side, so \(T'(0)=0\).

As a test, I gave twelve neighbouring sites random shifts between \(-1\) and \(1\) meV and scaled them all by 0.001 and then by 0.002. From the ratio of the two losses \(1-T\), the power of the strength is 2.0002. For this profile, reversing the sign at full strength does change \(T\), so the missing linear term is not merely a consequence of symmetry under \(U\to-U\).

**Numbers for a wire**

Take the regime of a GaAs quantum wire with one open subband: an effective mass of roughly \(0.067\,m_e\) and a Fermi energy 2 meV above the subband bottom. I choose \(a=10\) nm and \(U=1\) meV. Matching the bottom of the lattice band to a parabolic band gives

\[
t_0=\frac{\hbar^2}{2m^*a^2}=5.687\ \text{meV}.
\]

The band is 22.75 meV wide. The velocity parameter and the relative tip strength are

\[
v=\sqrt{2.00\times(22.746-2.00)}\ \text{meV}=6.44\ \text{meV},\qquad
u=\frac{1.00}{6.44}=0.155 .
\]

The quadratic estimate of the loss is \(u^2=0.0241\). The site-by-site simulation gives \(T=0.9765\), a loss of 0.0235, so

\[
\Delta G=-0.0235\,\frac{2e^2}{h}=-1.82\ \mu\text{S}.
\]

With the energy held fixed, the loss varies with tip strength as follows.

| \(U\) (meV) | Simulated \(1-T\) | \(u^2\) |
|---|---|---|
| 0.1 | 0.000241 | 0.000241 |
| 1 | 0.0235 | 0.0241 |
| 2 | 0.0879 | 0.0964 |
| 5 | 0.376 | 0.603 |

The exact loss is \(u^2/(1+u^2)\), so the quadratic estimate is too large by a fraction \(u^2\) of the exact loss. That is 1% at \(U=0.64\) meV and 60% at 5 meV. For a very strong shift the expansion is useless, and the closed form gives \(T\approx v^2/U^2\).

The condition for the quadratic law is \(U^2\ll E(4t_0-E)\). It fails near either band edge, however small a fixed \(U\) may be: as \(v\to0\), the electron is slow and \(T\to0\). The expansion in \(U\) must therefore be made at a fixed energy inside the band.

**What the scan shows**

In the clean chain, moving the tip produces no image. Every site is equivalent, so moving the tip changes the phase of the reflected wave but not its probability. The tip lowers the conductance by the same amount everywhere.

An image needs something fixed in the wire. Put a defect of energy shift \(W\) at a distance of \(d\) sites from the tip. With \(w=W/v\), its own amplitudes are \(\tau_W=1/(1+iw)\) and \(r_W=-iw/(1+iw)\). A wave can pass both scatterers directly or after any number of round trips between them. Each round trip contributes a factor \(r_Ur_We^{2iqd}\), where the subscript \(U\) denotes the tip. Summing the geometric series and taking the squared modulus gives

\[
T=\frac{T_UT_W}{\left|1-r_Ur_We^{2iqd}\right|^2}.
\]

To first order in \(u\), \(T_U=1\) and \(r_U=-iu\). The denominator becomes

\[
\left|1+iu\,r_We^{2iqd}\right|^2\approx1-2u\operatorname{Im}(r_We^{2iqd}),
\]

so that

\[
T-T_W\approx\frac{2UT_W}{v}\operatorname{Im}\!\left(r_We^{2iqd}\right).
\]

A linear term has appeared. It oscillates with tip position, with a period of half the Fermi wavelength, and its size is proportional to \(T_W|r_W|\). It vanishes when the defect is removed, and also at the nodes of the fringes. There is no conflict with the general argument: \(T\) starts below its upper bound, so the tip is free to raise or lower it.

For \(W=0.5\) meV the defect alone reflects only 0.6% of the electrons. The period is 52 nm, and the first-order fringe size is 0.0239 per meV of tip shift. At \(U=0.1\) meV that makes 0.0024, ten times the quadratic term of 0.00024. Scanning the tip from 10 to 300 nm from the defect in 10 nm steps, the simulation finds changes in \(T\) between \(-0.0026\) and \(+0.0021\). The midpoint lies slightly below zero, near \(-u^2\), because the factor \(T_U\) lowers both extremes.

At \(U=1\) meV the linear and quadratic terms are nearly equal in size, 0.0239 and 0.0241. They add at a fringe minimum and almost cancel at a maximum, and the change runs from \(-0.046\) to \(+0.00006\). For weak scatterers, the linear fringes exceed the uniform loss when \(2|r_W|>|u|\). A nearly quadratic response therefore requires \(2|r_W|\ll|u|\), a condition that any fixed defect violates once \(U\) is small enough. This form of the condition holds for the one-site tip at zero temperature. A wide tip reflects far less than \(u\) suggests, which makes the condition stricter, and heat weakens the fringes far from the defect. Both are shown below.

**How sharp is a real tip?**

The model tip shifts a single 10 nm site, which is sharper than a real gate can be expected to manage. A gate held above a buried electron layer acts over tens of nanometres or more, as a rough guide. For a weak extended tip, add the first-order reflections from all sites. The wave reaches site \(n\) with phase \(e^{iqn}\), is reflected with amplitude \(-iU_n/v\), and gains the same phase again on its way back:

\[
r\approx-\frac{i}{v}\sum_nU_ne^{2iqn},\qquad
1-T\approx\frac{1}{v^2}\left|\sum_nU_ne^{2iqn}\right|^2 .
\]

The loss again begins no earlier than second order, but the contributions of a smooth tip largely cancel once the tip is wide compared with \(1/2k\), about 8 nm here. (For special profiles the sum can vanish, and the loss then starts later.)

I used the profile \((1+x^2/d_0^2)^{-3/2}\), the shape expected from a point charge at height \(d_0\) above a strongly screening sheet, with \(d_0=50\) nm. If the summed shift \(\sum_nU_n\) is kept at 1 meV, the loss falls from 0.0235 to \(2.3\times10^{-6}\), a factor of about ten thousand. If the peak is kept at 1 meV instead, the loss is 0.0070, still less than a third of the single-site value. The small value is sensitive to details. Refining the lattice to \(a=1.25\) nm at the same area under the profile moves it to \(2.5\times10^{-6}\), while 0.0070 stays put. The shape matters far more: at the same \(d_0\) and summed shift, the profile \(1/(1+x^2/d_0^2)\) gives \(1.9\times10^{-7}\) and \(e^{-x^2/2d_0^2}\) gives \(1.7\times10^{-12}\). These two also depend on the lattice: at \(a=1.25\) nm they become \(2.1\times10^{-7}\) and \(2.3\times10^{-12}\). The factor of ten thousand belongs to this profile, this \(d_0\) and this Fermi energy only. On a 5 nm lattice it is about 3 for \(d_0=10\) nm, 18 for 20 nm, 130 for 30 nm and \(8\times10^4\) for 60 nm. At \(d_0=50\) nm it is about 340 for \(E=1\) meV and \(10^5\) for \(E=3\) meV. It also needs low temperature, as shown below. A fixed defect matters more for such a tip, because \(2|r_W|\) must be compared with the tip's own reflection amplitude, here \(\sqrt{2.3\times10^{-6}}\approx0.0015\), and not with \(u\). With the summed shift at 1 meV and \(W=0.05\) meV, \(2|r_W|=0.016\) is a tenth of \(u\), yet the part of the change in \(T\) that reverses with the sign of the tip reaches \(2.0\times10^{-5}\), three times the part that does not.

With the peak at 1 meV the weak-tip formula gives only \(1.5\times10^{-4}\), far below the simulation. It is being used outside its range. The sum of the shifts is about \(2d_0/a=10\) times the peak, or 10 meV, so the first-order phase gained in crossing the tip is about \(10/6.44\approx1.6\) rad, which is not small. A peak below the Fermi energy is thus not enough to make a wide tip weak. Because the first-order sum is a small remainder of large cancellations, even a modest phase spoils it: with the summed shift at 1 meV the phase is only 0.16 rad, yet the formula gives \(1.5\times10^{-6}\) against the simulated \(2.3\times10^{-6}\). For this profile the error follows the sign of the tip: the repulsive tip reflects more than the formula says and the attractive one less, \(9.6\times10^{-7}\) for a summed shift of \(-1\) meV and \(4.4\times10^{-7}\) for a peak of \(-1\) meV (\(1.05\times10^{-6}\) and \(6.6\times10^{-7}\) at \(a=1.25\) nm). This is not a general rule. For the Gaussian profile the formula gives \(4\times10^{-18}\), and both signs reflect far more; for the single site both signs reflect slightly less.

A real tip can also be biased until it depletes the electrons beneath it. It is then a strong, wide scatterer, outside the quadratic regime. The value \(-1.82\ \mu\text{S}\) belongs to the sharp, weak perturbation of this model and is not a prediction for such an experiment.

**Smaller corrections**

*Temperature.* I average \(T(E)\) with the thermal weight \(-df/dE\), where \(f\) is the Fermi function, at a fixed chemical potential of 2 meV. At 0.3 K the single-site loss is 0.0235, unchanged at this precision. At 4.2 K it is 0.0272, about 16% above the zero-temperature loss, and the clean conductance itself falls to 0.996 of \(2e^2/h\) because the thermal window reaches below the subband bottom. For the wide tip temperature is not a small correction, since its reflection depends steeply on energy. With the summed shift at 1 meV the loss is \(2.4\times10^{-6}\) at 0.3 K but \(8.6\times10^{-4}\) at 4.2 K, so the factor of ten thousand shrinks to about 30. With the peak at 1 meV it is 0.0071 at 0.3 K and 0.065 at 4.2 K, now more than twice the single-site loss.

That tail has a formal consequence. Near the bottom \(v^2\approx4t_0E\), so the averaged loss contains \(U^2\int dE/(4t_0E+U^2)\). This gives a term of order \(U^2\ln(1/|U|)\), weighted by the small thermal factor at the band edge. A linear term is still absent, but a strictly quadratic law belongs to zero temperature.

Temperature also washes out the fringes from a defect, because different energies have different phases \(2qd\). For \(U=0.1\) meV and \(W=0.5\) meV the fringe size stays near 0.0022 over the whole scan at 0.3 K. At 4.2 K it is 0.0019 within 50 nm of the defect, 0.0003 at 110 to 150 nm, and below \(10^{-5}\) at 260 to 300 nm, where the uniform loss dominates again.

*Bias.* Averaging the loss over a 0.1 meV window centred on the Fermi energy, as for a bias of 0.1 mV, leaves it at 0.0235.

*Lattice.* A parabolic band with the same mass has \(v^2=4t_0E\) in place of \(E(4t_0-E)\). If the shifted site is read as a delta function of strength \(Ua\), its quadratic loss is 0.0220, or 9% below the lattice value of 0.0241. If it is read as a step of height \(U\) and width \(a\), the partial cancellation across the step lowers this to 0.0195, or 19% below.

*A closed second subband.* Let another subband start at \(\Delta=5\) meV, and let the tip couple the two modes as strongly as it shifts each. At the Fermi energy the second mode decays as \(c_2e^{-\kappa|n|}\), with \(2t_0\cosh\kappa=2t_0+\Delta-E\). If \(c_1\) is the open-mode wave at the tip, the second mode's equation there is

\[
(2t_0\cosh\kappa-2t_0e^{-\kappa})c_2+U(c_1+c_2)=0 .
\]

The bracket equals \(s=2t_0\sinh\kappa=\sqrt{(\Delta-E)(4t_0+\Delta-E)}=8.79\) meV, so \(c_2=-Uc_1/(s+U)\). The open mode feels \(U(c_1+c_2)\), which is the same as a single shift

\[
U_{\text{eff}}=\frac{U}{1+U/s}.
\]

The loss becomes 0.0191 for \(U=+1\) meV and 0.0298 for \(U=-1\) meV, which is 19% below and 27% above the one-mode value. These sizes belong to one closed mode with equal couplings. Higher modes add to the effect, and the position of the tip across the wire matters. Take a harmonically confined strip on the same 10 nm lattice, with 5 meV subband spacing, all modes kept and the open mode shifted by \(\pm1\) meV. A one-site tip 10 nm off centre, where the two couplings are nearly equal, gives 0.0162 and 0.0372. At the centre it gives 0.0204 and 0.0274, and 20 nm off centre 0.0055 and 0.78. Repulsive and attractive tips now differ, but only from third order in \(U\): since \(U_{\text{eff}}=U-U^2/s+\cdots\), the loss still starts as \(U^2/v^2\). This expansion needs \(|U|\ll s\): at \(U=-s\) the effective shift diverges and the open mode is fully reflected.

Interactions between electrons are left out, and I have not computed their effect. They should not be assumed small in this wire: the electrons are about 26 nm apart on average, and the unscreened Coulomb energy at that distance in GaAs is about 4 meV, above the 2 meV Fermi energy. The numbers above describe non-interacting electrons. The numerical output lists the main values used here.

## Table of computed values

```
effective mass (rough, GaAs)        0.067 m_e
site spacing a                      10.0 nm
hopping t0                          5.6865 meV
band width 4 t0                     22.746 meV
Fermi energy above band bottom      2.00 meV
q = k a                             0.60210 rad
Fermi wavelength                    104.35 nm
v = 2 t0 sin q                      6.4415 meV
tip shift U                         1.00 meV
u = U/v                             0.15524
u^2 (second-order loss)             0.024101
simulated transmission T            0.976466
simulated change of G               -0.023534 x 2e^2/h
2e^2/h                              77.4809 uS
simulated change of G               -1.8234 uS
U at which u^2 is 1% too large      0.6441 meV
U=0.1 meV: simulated loss 0.0002410, u^2 0.0002410
U=0.2 meV: simulated loss 0.0009631, u^2 0.0009640
U=0.5 meV: simulated loss 0.0059891, u^2 0.0060252
U=1.0 meV: simulated loss 0.0235337, u^2 0.0241008
U=2.0 meV: simulated loss 0.0879269, u^2 0.0964034
U=5.0 meV: simulated loss 0.3759833, u^2 0.6025211
order of loss, single site          1.99999
order of loss, irregular tip        2.00021
coefficient of u^4 in T, at u=0.05  0.9975
spread of T over clean scan < 1e-11 True
fixed defect W                      0.50 meV
defect reflection probability       0.005989
fringe period, half wavelength      52.18 nm
first-order size per meV of U       0.023885 /meV
U=0.1 meV: first-order size         0.002388
U=0.1 meV: second-order u^2         0.000241
U=0.1 meV scan 10-300 nm: dT min    -0.002618
U=0.1 meV scan 10-300 nm: dT max    0.002136
U=1 meV scan 10-300 nm: dT min      -0.045972
U=1 meV scan 10-300 nm: dT max      0.000065
wide tip length d                   50.0 nm
wide tip, same peak: loss           7.035e-03
wide tip, same peak: weak-tip law   1.507e-04
wide tip, same summed shift: loss   2.323e-06
0.3 K: clean G, loss (2e^2/h)       1.000000, 0.023545
4.2 K: clean G, loss (2e^2/h)       0.996034, 0.027187
bias 0.1 mV: mean loss              0.023538
parabolic band: u^2                 0.021982
second subband spacing              5.0 meV
closed-subband energy s             8.7885 meV
with closed subband, U=+1 meV: loss 0.019058
with closed subband, U=-1 meV: loss 0.029773
```
